\section*{Envelope Discontinuity at an Abrupt Mass Step for Symmetric von Roos Operators, part 2}

How does the ordering of mass and derivatives in the kinetic operator affect the levels of a quantum well? The envelope $\psi(z)$, with zero in-plane wavevector, obeys $T\psi+V\psi=E\psi$, where $T=-(\hbar^2/2)m^\alpha(d/dz)m^\beta(d/dz)m^\alpha$ and $\beta=-1-2\alpha$. The real exponent $\alpha$ sets the ordering. A prime denotes $d/dz$ within a layer, $m_e$ is the free-electron mass, and $\hbar^2/m_e=0.0762\ \text{eV\,nm}^2$.

At an abrupt interface with no added interface potential, $m^\alpha\psi$ and $m^{-1-\alpha}\psi'$ are continuous. With subscripts $L$ and $R$ for the left and right sides,
\begin{equation}
\frac{\psi_R}{\psi_L}=\left(\frac{m_L}{m_R}\right)^{\alpha},
\qquad
\psi_R-\psi_L=\left[\left(\frac{m_L}{m_R}\right)^{\alpha}-1\right]\psi_L ,
\label{eq:jump}
\end{equation}
where the first form requires $\psi_L\ne0$.

For a wave arriving from the left at a mass step with $V=0$ on both sides, $k_{L,R}=\sqrt{2m_{L,R}E}/\hbar$ and the reflected amplitude $\rho$ satisfies
\begin{equation}
\frac{1-\rho}{1+\rho}=\eta,\qquad
\eta=\left(\frac{m_R}{m_L}\right)^{-1/2-2\alpha},\qquad
|\rho|^2=\left(\frac{1-\eta}{1+\eta}\right)^2 .
\label{eq:reflection}
\end{equation}

The well occupies $|z|<L/2$, with width $L$, mass $m_w$ and $V=0$. Outside it the mass is $m_b$ and $V=V_0$. For a bound state, $k=\sqrt{2m_wE}/\hbar$, $\kappa=\sqrt{2m_b(V_0-E)}/\hbar$, $\theta=kL/2$ and $r=m_b/m_w$. An even state is $A\cos kz$ in the well and $Be^{-\kappa(z-L/2)}$ to its right, with
\begin{equation}
m_w^\alpha A\cos\theta=m_b^\alpha B .
\label{eq:even1}
\end{equation}
The levels of both parities obey
\begin{equation}
\frac{kL}{2}=\frac{n\pi}{2}+
\arctan\left(\frac{\kappa}{k}r^\beta\right),
\qquad n=0,1,2,\ldots
\label{eq:levels}
\end{equation}
There is one level for each $n$ with $n\pi/2<\theta_0$, where $\theta_0=L\sqrt{2m_wV_0}/(2\hbar)$. The lowest two are called $E_1$ and $E_2$.

An earlier thin-layer integration at $\alpha=-1/2$ followed $\psi$ through a narrow graded interface, from the starting slope $\psi'_L/\psi_L=-0.868\ \text{nm}^{-1}$. Keeping $\psi$ continuous and nonzero there instead costs kinetic energy that diverges as the layer width tends to zero.

\subsection{A 6 nm well}

Take $m_w=0.04\,m_e$, $m_b=0.08\,m_e$, $V_0=0.5$ eV and $L=6$ nm. Then
\begin{equation}
\theta_0=3\ \text{nm}\times
\sqrt{\frac{2(0.04)(0.5\ \text{eV})}{0.0762\ \text{eV\,nm}^2}}=2.17 .
\end{equation}
This lies between $\pi/2$ and $\pi$, so the well has two levels.

For $\alpha=0$ the ground level is $E_1=97.87$ meV, with $k=0.3205\ \text{nm}^{-1}$ and $\kappa=0.9189\ \text{nm}^{-1}$. The left side of \eqref{eq:levels} is $0.3205\times3=0.962$. On the right, $r^\beta=1/2$, and $\arctan(0.9189/0.6410)=0.962$.

For $\alpha=-1/2$, $r^\beta=1$ and $E_1=140.90$ meV. Now $k=0.3846\ \text{nm}^{-1}$ and $\kappa=0.8683\ \text{nm}^{-1}$, and both sides equal 1.154. With a minus sign, this $\kappa$ is the starting slope used in the thin-layer integration: for $\alpha=-1/2$ the logarithmic slope is continuous and equals $-\kappa$ on both sides.

The amplitudes follow from normalization. The well contributes $2A^2\int_0^{L/2}\cos^2kz\,dz$ and the two barriers contribute $2B^2\int_0^\infty e^{-2\kappa x}dx$. Thus
\begin{equation}
A^2\left(\frac L2+\frac{\sin kL}{2k}\right)+\frac{B^2}{\kappa}=1,
\qquad P_b=\frac{B^2}{\kappa},
\label{eq:norm}
\end{equation}
where $P_b$ is the probability of finding the electron in the barriers. With $B$ related to $A$ by \eqref{eq:even1}, the results are as follows. Energies are in meV, and the ground-state values on the two sides of the interface, $\psi_w$ and $\psi_b$, are in $\text{nm}^{-1/2}$.

\begin{center}
\begin{tabular}{rccccc}
$\alpha$ & $E_1$ & $E_2$ & $\psi_w$ & $\psi_b$ & $P_b$\\
\hline
$-0.50$ & 140.90 & 442.10 & 0.1944 & 0.2749 & 0.0870\\
$-0.25$ & 119.12 & 418.07 & 0.2280 & 0.2712 & 0.0822\\
$0.00$ & 97.87 & 392.37 & 0.2606 & 0.2606 & 0.0739\\
$0.25$ & 78.23 & 367.25 & 0.2905 & 0.2443 & 0.0634
\end{tabular}
\end{center}

For negative $\alpha$ the envelope steps up on entering the heavier barrier; for positive $\alpha$ it steps down. At $\alpha=-1/2$ the ratio is $0.2749/0.1944=1.414$, and the density doubles across the interface. The barrier probability is nevertheless only 18\% larger than at $\alpha=0$. By \eqref{eq:norm} it depends on the barrier-side value, and $\psi_b^2$ rises by 11\%. The remaining factor, 1.06, comes from the smaller $\kappa$ at the higher energy.

The operator was also diagonalized on a grid 50 nm wide without imposing any matching condition. The mass changed abruptly, and energies from spacings of 0.01 and 0.005 nm were extrapolated to remove the error linear in the spacing. (At $\alpha=-1/2$, where $\beta=0$, that term is absent and the error is quadratic in the spacing.) All eight levels in the table agree with the grid to the 0.01 meV shown. The envelope ratios read from the grid are 1.4142, 1.1893, 1.0002 and 0.8412, against 1.4142, 1.1892, 1.0000 and 0.8409 from \eqref{eq:jump}.

\subsection{What an inconsistent interface rule does}

Suppose that the intended operator has $\alpha=-1/2$, but the solver joins $\psi$ and $\psi'/m$ continuously. Inside the uniform layers all orderings give the same differential equation, so the calculation returns the levels for $\alpha=0$. The ground level is then too low by 43.03 meV and the second by 49.73 meV, relative to the intended operator. Refining the grid inside the layers does not remove this error.

A mixed rule has a different fault. If $\psi$ is kept continuous together with $m^{-1-\alpha}\psi'$, then
\begin{equation}
\frac{\psi_R^*\psi_R'}{m_R}
=\left(\frac{m_R}{m_L}\right)^\alpha
\frac{\psi_L^*\psi_L'}{m_L}.
\end{equation}
For $\alpha\ne0$ and unequal masses, a nonzero current would change at the interface, and the operator would not be symmetric. For an intended $\alpha=-1/2$, this rule puts the ground level of the 6 nm well at 119.12 meV. That is closer to the intended 140.90 meV than the $\alpha=0$ level is, so a smaller error in the energy does not show that an interface rule is sound. A transfer-matrix solver avoids both faults by carrying $\phi=m^\alpha\psi$ and $\chi=m^{-1-\alpha}\psi'$ through the structure and recovering $\psi=m^{-\alpha}\phi$ within each layer.

\subsection{Levels that do not reveal the ordering}

Some energies are independent of $\alpha$. Place hard walls at $z=-a$ and $z=b$, set $V=0$ between them, and put the mass step at $z=0$. The envelope is $C\sin k_L(z+a)$ on the left and $D\sin k_R(b-z)$ on the right. With $\theta_L=k_La$ and $\theta_R=k_Rb$, the matching conditions are
\begin{align}
m_L^\alpha C\sin\theta_L&=m_R^\alpha D\sin\theta_R,\\
m_L^{-1-\alpha}k_LC\cos\theta_L
&=-m_R^{-1-\alpha}k_RD\cos\theta_R .
\end{align}
A nonzero pair $(C,D)$ requires the determinant of this system to vanish. After division by $m_R^\alpha m_L^{-1-\alpha}k_L$, that requirement is
\begin{equation}
\eta\sin\theta_L\cos\theta_R+\cos\theta_L\sin\theta_R=0,
\label{eq:box}
\end{equation}
where $\eta$ is defined in \eqref{eq:reflection}.

First take masses of $0.04\,m_e$ and $0.16\,m_e$, with $a=4$ nm and $b=2$ nm. Since $k_R=2k_L$, the phases are equal at every energy, $\theta_L=\theta_R=\theta$. Equation \eqref{eq:box} becomes $(1+\eta)\sin\theta\cos\theta=0$, so $\theta$ is a multiple of $\pi/2$ whatever the value of $\alpha$. The lowest level is
\begin{equation}
E=\frac{\hbar^2(\pi/2)^2}{2m_La^2}=146.89\ \text{meV}.
\end{equation}
Its slope vanishes on both sides of the interface, but its value does not. At $\alpha=-1/2$ its envelope jumps by a factor of 2. The next level, at 587.55 meV, has a node at the interface and a continuous envelope. Grid diagonalization gives these two energies for $\alpha=-1/2$, 0 and $1/4$. An energy that does not respond to $\alpha$ is therefore no evidence for a continuous envelope.

The behaviour changes when the left layer is widened to 8 nm. Then $\theta_R=\theta_L/2$. Writing $\theta_L$ in terms of its half-angle in \eqref{eq:box} gives
\begin{equation}
\sin\frac{\theta_L}{2}
\left[(1+2\eta)\cos^2\frac{\theta_L}{2}
-\sin^2\frac{\theta_L}{2}\right]=0 .
\end{equation}
The bracket gives $\tan^2(\theta_L/2)=1+2\eta$, which depends on $\alpha$. The lowest level lies at 78.77, 54.33 and 46.74 meV for $\alpha=-1/2$, 0 and $1/4$. The first factor gives a node at the interface when $\theta_L=2\pi$, and this third level stays at 587.55 meV for all three orderings.

\subsection{Comparison with a real semiconductor well}

The parameters of the 6 nm well are round values in the rough regime of conduction electrons in InGaAs wells with InAlAs barriers, lattice-matched to InP. Such wells are used in infrared lasers and modulators. The model treats an empty well with one parabolic band. Of the corrections estimated below, nonparabolicity gives the largest shift, and it does so in the second level; for the ground level at $\alpha=0$, several are of similar size. With rough gaps $G_w=0.75$ eV and $G_b=1.5$ eV, a simple estimate replaces the masses by
\begin{equation}
m_w\left(1+\frac{E}{G_w}\right),\qquad
m_b\left(1-\frac{V_0-E}{G_b}\right).
\label{eq:nonpar}
\end{equation}
At $\alpha=0$ this moves $E_1$ by about $+4$ meV and $E_2$ by about $-58$ meV. The ground-level shift is small because two changes oppose each other in \eqref{eq:levels}: the heavier well mass raises $k$ at fixed energy, which lowers the level, while the smaller mass ratio $r$ raises the arctangent.

The correction also changes the discontinuity. For the ground state at $\alpha=-1/2$, the effective mass ratio falls from 2 to about 1.3, and the envelope ratio falls from 1.41 to about 1.14. With the masses \eqref{eq:nonpar} in \eqref{eq:levels}, the $\alpha=-1/2$ levels move by about $-26$ and $-93$ meV, so the ground levels of the two orderings differ by about 13 meV instead of 43 meV. Neither the size of the jump nor this level difference in the parabolic model should be carried over to such a well.

The other estimates refer to $E_1$ at $\alpha=0$ unless stated:
\begin{itemize}
\item Widening the well by 0.3 nm, about one monolayer (two atomic planes), lowers the level by 5.8 meV.
\item Cooling that raises the well gap by a rough 0.06 eV, with both masses scaled up by the same 8\%, lowers it by 4.6 meV.
\item Grading each interface over 0.5 nm, with $\ln m$ and $V$ following the same smooth step, raises it by 0.8 meV. For $\alpha=-1/2$ the same grading lowers the level by 1.7 meV. These sizes depend on the grading profile: if $\ln m$ and $V$ instead rise linearly over the same width, the shifts are $+1.4$ meV for $\alpha=0$ and $-2.3$ meV for $\alpha=-1/2$.
\item In-plane motion with energy $k_BT=25.85$ meV in the well, at 300 K, shifts it by $-k_BT\,P_b(1-m_w/m_b)=-0.96$ meV to first order, because the barrier mass is heavier.
\item A field of 50 kV/cm lowers it by about 0.3 meV. The semiclassical exponent for tunnelling out of this level through the tilted barrier is about 93, or about 84 with the energy-dependent barrier mass, so escape of the ground state by this route is negligible.
\end{itemize}
The Boltzmann factor of the second level relative to the first is $1.1\times10^{-5}$ at 300 K in the parabolic model. The smaller nonparabolic spacing, about 232 meV, raises it to about $1.3\times10^{-4}$, which still leaves the second level almost empty. Space charge in a doped well and strain in a mismatched one are outside these estimates.

These sizes limit what a spectrum can say about $\alpha$. An intersubband absorption line measures, apart from many-electron shifts, the spacing $E_2-E_1$. In the parabolic model this spacing is 294.5 meV for $\alpha=0$ and 301.2 meV for $\alpha=-1/2$. Both levels move by more than 40 meV, but their spacing changes by 6.7 meV. The nonparabolic correction to the same spacing at $\alpha=0$ is about $-63$ meV, roughly nine times larger in magnitude. With the energy-dependent masses the spacing is about 232 meV for $\alpha=0$ and 234 meV for $\alpha=-1/2$, so the ordering then changes it by only about 2 meV. For this well, a fit of $\alpha$ to the line position would depend mainly on the band model used for the masses.

The matching conditions do not select the physical ordering. They state what a chosen $\alpha$ implies when the outer exponents are equal and no separate interface potential is present. The discontinuous quantity is the slowly varying envelope. The full electron wave function also contains the rapidly varying Bloch part, which can differ between the two materials, so a jump in the envelope alone does not require a jump in the full wave function.

\section*{Computed results}
\begin{verbatim}
hbar^2/m_e = 0.076200 eV nm^2
well mass 0.04, barrier mass 0.08 (free-electron masses)
barrier height 0.5 eV, well width 6.0 nm
alpha=-0.50: matched E1=140.90, E2=442.10 meV
  grid E1=140.90, E2=442.10 meV
  psi well side 0.1944, barrier side 0.2749 nm^-1/2
  jump ratio: formula 1.4142, grid 1.4142
  barrier probability 0.0870
  flat-potential reflection at 0.1 eV: 0.0294
alpha=-0.25: matched E1=119.12, E2=418.07 meV
  grid E1=119.12, E2=418.07 meV
  psi well side 0.2280, barrier side 0.2712 nm^-1/2
  jump ratio: formula 1.1892, grid 1.1893
  barrier probability 0.0822
  flat-potential reflection at 0.1 eV: 0.0000
alpha=+0.00: matched E1=97.87, E2=392.37 meV
  grid E1=97.87, E2=392.37 meV
  psi well side 0.2606, barrier side 0.2606 nm^-1/2
  jump ratio: formula 1.0000, grid 1.0002
  barrier probability 0.0739
  flat-potential reflection at 0.1 eV: 0.0294
alpha=+0.25: matched E1=78.23, E2=367.25 meV
  grid E1=78.23, E2=367.25 meV
  psi well side 0.2905, barrier side 0.2443 nm^-1/2
  jump ratio: formula 0.8409, grid 0.8412
  barrier probability 0.0634
  flat-potential reflection at 0.1 eV: 0.1111
alpha=0 state: k=0.3205, kappa=0.9189 nm^-1
alpha=-0.5, layer 0.1 nm: psi_R/psi_L = 1.2917
alpha=-0.5, layer 0.01 nm: psi_R/psi_L = 1.4019
alpha=-0.5, layer 0.001 nm: psi_R/psi_L = 1.4130
continuous psi, alpha=-0.5, layer 0.1 nm: cost 78.6 meV
continuous psi, alpha=-0.5, layer 0.01 nm: cost 581.5 meV
continuous psi, alpha=-0.5, layer 0.001 nm: cost 5626.1 meV
4+2 nm box formulas: zero slope 146.89, node 587.55 meV
  alpha=-0.50: grid 146.89, 587.55 meV
  alpha=+0.00: grid 146.89, 587.55 meV
  alpha=+0.25: grid 146.89, 587.55 meV
8+2 nm box formula: node 587.55 meV
  alpha=-0.50: lowest 78.77, node state 587.55 meV
  alpha=+0.00: lowest 54.33, node state 587.55 meV
  alpha=+0.25: lowest 46.74, node state 587.55 meV
E1(-0.5)-E1(0) = 43.03 meV, E2: 49.73 meV
rough gaps: well 0.75, barrier 1.5 eV
nonparabolic shift, alpha=0: E1 4.38, E2 -58.18 meV
alpha=-0.5 nonparabolic: mass ratio 1.289, jump 1.135
0.5 nm grading, E1 shift: alpha=0 0.77, alpha=-0.5 -1.74 meV
well wider by 0.3 nm: E1 shift -5.82 meV
cooling, gap up 0.06 eV: E1 shift -4.61 meV
kT at 300 K = 25.85 meV; in-plane shift -0.96 meV
Boltzmann factor of level 2 at 300 K: 1.1e-05
field 50 kV/cm: E1 shift -0.255 meV
tunnelling exponent in that field: 98.5
\end{verbatim}
